**H2+ photoionization: partial-wave cutoff against spheroidal separation**

The program computes photoionization of H2+ with fixed protons at z = ±a, once by a single-centre expansion and once in prolate spheroidal coordinates. L is the highest odd partial wave in the final state, and the initial state keeps even waves up to L−1. The result under test is that nuclear cusps cause errors of order L⁻³ in the initial energy, the lowest σu phase and the cross section, with the first two coefficients set by the electron density at a proton. The program asserts that the extrapolated ratios to these two cusp laws lie within 2% of one, that the πu phase error falls with a power between 4 and 6, and that softened protons converge much faster. It also asserts small residuals when the separated solutions are inserted in the full Schrödinger equation, a unitary and symmetric scattering matrix, and agreement of the continuum normalization with a smoothed box spectrum. For R = 1.06 Å and a 20 eV photoelectron, the spheroidal cross section is 0.001782 Å² (0.1782 Mb). The single-centre value at L = 31 is low by 2.0 × 10⁻⁴ of this, and extrapolation from three cutoffs reduces the relative difference to below 10⁻⁶.

## Verification by program

```python
"""H2+ photoionization: single-centre expansion against spheroidal separation.

Result under test: off-centre nuclear cusps give errors of order L^-3.
For highest retained partial wave l, the leading errors are
  energy:  2 pi a^3 |psi_0(nucleus)|^2 / (l+3/2)^3,
  phase: -2 pi^2 a^3 |psi_E(nucleus)|^2 / (l+3/2)^3  (lowest sigma_u).
Protons lie at z=+a and z=-a. Algebra uses atomic units; E is the
photoelectron energy, k=sqrt(2E), and continuum states are normalized per
hartree. L is odd: final l<=L, initial l<=L-1. m=0 is sigma, m=1 is pi.
The nuclei are fixed. Cross sections are averaged over orientation.
"""
import numpy as np
from numpy.polynomial import Polynomial, Legendre
from numpy.polynomial.legendre import leggauss
from numpy.polynomial.laguerre import laggauss
from scipy import sparse
from scipy.constants import physical_constants, fine_structure
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.sparse.linalg import splu
from scipy.special import eval_legendre, eval_genlaguerre

BOHR = physical_constants["Bohr radius"][0] * 1e10
HARTREE = physical_constants["Hartree energy in eV"][0]
separation_angstrom = 1.06
a = separation_angstrom / BOHR / 2
eta, weight_eta = leggauss(120)


def theta(l, m, x):
    """Associated Legendre function with unit norm on [-1,1]."""
    l = int(l)
    if m == 0:
        return np.sqrt(l + 0.5) * eval_legendre(l, x)
    slope = l * (eval_legendre(l-1, x) - x*eval_legendre(l, x)) / (1-x*x)
    return np.sqrt((l+0.5)/(l*(l+1))) * np.sqrt(1-x*x) * slope


def angular_states(c2, m, first_l):
    ls = np.arange(first_l, first_l+40, 2)
    table = np.array([theta(l, m, eta) for l in ls])
    matrix = np.diag(ls*(ls+1.0))
    matrix += c2 * (table*weight_eta*eta**2) @ table.T
    values, vectors = np.linalg.eigh(matrix)
    return ls, values, vectors, table


# ---------- Bound state in spheroidal coordinates ----------
def radial_bound(E, size=24):
    p = a*np.sqrt(-2*E)
    t, w = laggauss(40)
    xi = 1 + t/(2*p)
    basis = np.array([eval_genlaguerre(n, 0, t) for n in range(size)])
    derivative = np.array([np.zeros_like(t) if n == 0 else
                           -eval_genlaguerre(n-1, 1, t)
                           for n in range(size)])
    slope = 2*p*(derivative-basis/2)
    matrix = -(slope*w*(xi**2-1)) @ slope.T
    matrix += (basis*w*(4*a*xi-p*p*xi**2)) @ basis.T
    values, vectors = np.linalg.eigh(matrix)
    return p, values[-1], vectors[:, -1]


def separation_mismatch(E):
    return radial_bound(E)[1] - angular_states(2*a*a*E, 0, 0)[1][0]


E0 = brentq(separation_mismatch, -2.0, -0.5, xtol=1e-13)
p0, _, radial_coefficients = radial_bound(E0)
ls0, _, vectors0, table0 = angular_states(2*a*a*E0, 0, 0)
S0 = vectors0[:, 0] @ table0


def bound_radial_raw(xi):
    t = 2*p0*(xi-1)
    return np.exp(-t/2)*sum(c*eval_genlaguerre(n, 0, t)
                            for n, c in enumerate(radial_coefficients))


# Gauss panels cover the full extent of the bound state.
x20, w20 = leggauss(20)
xi_inner = 1.25 + 0.25*x20
weight_inner = 0.25*w20
edges = np.linspace(1.5, 18.0, 16)
xi_outer = np.concatenate([(u+v)/2+(v-u)*x20/2
                           for u, v in zip(edges[:-1], edges[1:])])
weight_outer = np.concatenate([(v-u)*w20/2
                               for u, v in zip(edges[:-1], edges[1:])])
xi_grid = np.concatenate([xi_inner, xi_outer])
weight_xi = np.concatenate([weight_inner, weight_outer])
X0 = bound_radial_raw(xi_grid)
norm0 = a**3*(np.sum(weight_xi*xi_grid**2*X0**2)*np.sum(weight_eta*S0**2)
              - np.sum(weight_xi*X0**2)*np.sum(weight_eta*eta**2*S0**2))
X0 /= np.sqrt(norm0)
S0_nucleus = sum(c*theta(l, 0, 1.0) for c, l in zip(vectors0[:, 0], ls0))
density0 = (bound_radial_raw(1.0)*S0_nucleus)**2/(2*np.pi*norm0)


# ---------- Continuum in spheroidal coordinates ----------
def regular_series(m, A, c2):
    """Series in xi-1 for X/(xi^2-1)^(m/2)."""
    B = 4*a+c2-A+m*(m+1)
    b = [1.0]
    for n in range(65):
        total = (n*(n-1)+2*(m+1)*n+B)*b[n]
        if n > 0:
            total += (4*a+2*c2)*b[n-1]
        if n > 1:
            total += c2*b[n-2]
        b.append(-total/(2*(n+1)*(n+m+1)))
    return Polynomial(b)


def spheroidal_continuum(E, m, channels=5):
    k = np.sqrt(2*E)
    c, q = k*a, 2/k
    c2 = c*c
    ls, A, vectors, table = angular_states(c2, m, 1)
    A = A[:channels]
    series = [regular_series(m, value, c2) for value in A]
    start = np.array([f(0.5) for f in series]
                     + [f.deriv()(0.5) for f in series])

    def equation(xi, y):
        value, slope = y[:channels], y[channels:]
        second = -(2*(m+1)*xi*slope
                   + (4*a*xi+c2*xi*xi-A+m*(m+1))*value)/(xi*xi-1)
        return np.concatenate([slope, second])

    end = 40.0
    solution = solve_ivp(equation, (1.5, end), start, method="DOP853",
                         t_eval=np.append(xi_outer, end), rtol=1e-11,
                         atol=1e-13, max_step=0.2)
    assert solution.success
    exponent = -(m+1)+1j*q
    coefficients = [np.ones(channels, complex)]
    for n in range(1, 36):
        s = exponent-n+1
        term = coefficients[n-1]*(s*(s-1)+c2+2*(m+1)*s+m*(m+1)-A)
        if n > 1:
            s = exponent-n+2
            term = term-2j*c*s*coefficients[n-2]
        if n > 2:
            s = exponent-n+3
            term = term-s*(s-1)*coefficients[n-3]
        coefficients.append(term/(2j*c*n))
    h = np.zeros(channels, complex)
    dh = np.zeros(channels, complex)
    for n, coefficient in enumerate(coefficients):
        term = coefficient*np.exp(1j*c*end)*end**(exponent-n)
        h += term
        dh += (1j*c+(exponent-n)/end)*term
    Y, dY = solution.y[:channels, -1], solution.y[channels:, -1]
    determinant = h.imag*dh.real-h.real*dh.imag
    C = ((Y*dh.real-h.real*dY)
         + 1j*(h.imag*dY-Y*dh.imag))/determinant
    normalization = np.sqrt(2/(np.pi*k))/(a*np.abs(C))
    inner = np.array([f(xi_inner-1) for f in series])
    X = np.concatenate([inner, solution.y[:channels, :-1]], axis=1)
    X *= normalization[:, None]*(xi_grid**2-1)**(m/2)
    S = vectors[:, :channels].T @ table
    radial_operator = xi_grid if m == 0 else np.sqrt(xi_grid**2-1)
    angular_operator = eta if m == 0 else np.sqrt(1-eta**2)
    fr = X*X0*weight_xi*radial_operator
    fa = S*S0*weight_eta*angular_operator
    D = a**4*((fr@xi_grid**2)*fa.sum(axis=1)-fr.sum(axis=1)*(fa@eta**2))
    if m == 1:
        D /= np.sqrt(2)
    density = 0.0
    if m == 0:
        S_end = sum(v*theta(l, 0, 1.0) for v, l in zip(vectors[:, 0], ls))
        density = (normalization[0]*S_end)**2/(2*np.pi)
    return dict(D=D, phase=np.angle(C)-q*np.log(a), vector=vectors[:, 0],
                density=density, series=series[0], ls=ls)


def equation_residual(E, m, radial, ls, vector):
    """Relative Schrodinger residual by Cartesian finite differences."""
    point, h = np.array([0.5, 0.3, 0.6]), 0.01

    def psi(position):
        x, y, z = position
        rho = np.hypot(x, y)
        near, far = np.hypot(rho, z-a), np.hypot(rho, z+a)
        xi, angle = (near+far)/(2*a), (far-near)/(2*a)
        value = radial(xi)*sum(v*theta(l, m, angle)
                               for v, l in zip(vector, ls))
        return value*(x/rho if m else 1)

    centre = psi(point)
    laplacian = 0.0
    for axis in np.eye(3):
        laplacian += (-psi(point+2*h*axis)+16*psi(point+h*axis)-30*centre
                      +16*psi(point-h*axis)-psi(point-2*h*axis))/(12*h*h)
    rho = np.hypot(point[0], point[1])
    attraction = (1/np.hypot(rho, point[2]-a)
                  + 1/np.hypot(rho, point[2]+a))
    return abs((-laplacian/2-(attraction+E)*centre)/centre)


# ---------- Radial finite elements for the single-centre expansion ----------
degree = 10
legendre = Legendre.basis(degree)
lobatto = np.concatenate([[-1], np.sort(legendre.deriv().roots().real), [1]])
P_nodes = legendre(lobatto)
lobatto_weight = 2/(degree*(degree+1)*P_nodes**2)
difference = lobatto[:, None]-lobatto[None, :]
np.fill_diagonal(difference, 1)
derivative_matrix = P_nodes[:, None]/P_nodes[None, :]/difference
np.fill_diagonal(derivative_matrix, 0)
derivative_matrix[0, 0] = -degree*(degree+1)/4
derivative_matrix[-1, -1] = degree*(degree+1)/4
inner_edges = a*np.array([0, .35, .65, .85, 1, 1.15, 1.4, 1.8, 2.5, 3.5])
breaks = np.concatenate([inner_edges,
                         np.linspace(inner_edges[-1], 40, 25)[1:]])
count = degree*(len(breaks)-1)+1
radius, radial_weight = np.zeros(count), np.zeros(count)
kinetic = np.zeros((count, count))
for element, (left, right) in enumerate(zip(breaks[:-1], breaks[1:])):
    sl = slice(element*degree, element*degree+degree+1)
    length = right-left
    radius[sl] = left+length*(lobatto+1)/2
    radial_weight[sl] += lobatto_weight*length/2
    kinetic[sl, sl] += (derivative_matrix.T*lobatto_weight
                        ) @ derivative_matrix/length
radius, radial_weight = radius[1:], radial_weight[1:]
kinetic = sparse.csr_matrix(kinetic[1:, 1:])
r_end = radius[-1]


def single_centre_hamiltonian(ls, m, softening=0.0):
    channels = len(ls)
    table = np.array([theta(l, m, eta) for l in ls])
    orders = np.arange(0, 2*max(ls)+1, 2)
    couplings = np.array([(table*weight_eta*eval_legendre(int(n), eta))
                          @ table.T for n in orders])
    if softening == 0:
        small, large = np.minimum(radius, a), np.maximum(radius, a)
        multipoles = (small/large)[:, None]**orders/large[:, None]
    else:
        distance = np.sqrt(radius[:, None]**2+a*a+softening**2
                           - 2*a*radius[:, None]*eta)
        projectors = np.array([(2*n+1)/2*weight_eta
                               * eval_legendre(int(n), eta) for n in orders])
        multipoles = (1/distance) @ projectors.T
    potential = -2*np.tensordot(multipoles, couplings, axes=(1, 0))
    potential += np.diag(ls*(ls+1)/2)[None]/radius[:, None, None]**2
    blocks = potential*radial_weight[:, None, None]
    local = sparse.bsr_matrix((blocks, np.arange(len(radius)),
                               np.arange(len(radius)+1)))
    H = sparse.kron(kinetic, sparse.eye(channels))+local
    return H.tocsc(), np.repeat(radial_weight, channels), table, \
        orders, couplings


def factor(matrix):
    return splu(matrix.tocsc(), permc_spec="NATURAL")


def single_centre_ground(lmax, softening=0.0):
    ls = np.arange(0, lmax+1, 2)
    H, W, table, _, _ = single_centre_hamiltonian(ls, 0, softening)
    solver = factor(H+1.2*sparse.diags(W))
    vector = np.repeat(radius*np.exp(-radius), len(ls))
    for _ in range(25):
        vector = solver.solve(W*vector)
        vector /= np.sqrt(np.sum(W*vector**2))
    return vector @ (H@vector), vector.reshape(-1, len(ls)), table


def dipole_source(final_table, m, ground):
    operator = eta if m == 0 else np.sqrt((1-eta**2)/2)
    coupling = (final_table*weight_eta*operator) @ ground[2].T
    return (radial_weight*radius)[:, None]*(ground[1]@coupling.T)


def single_centre_continuum(lmax, m, E, ground):
    ls = np.arange(1, lmax+1, 2)
    N, k = len(ls), np.sqrt(2*E)
    q = 2/k
    H, W, table, orders, couplings = single_centre_hamiltonian(ls, m)
    right = np.zeros((len(W), N))
    right[-N:] = np.eye(N)/2
    U = factor(H-E*sparse.diags(W)).solve(right).reshape(-1, N, N)
    terms = [np.eye(N, dtype=complex)]
    for n in range(1, 46):
        s = 1j*q-n+1
        term = (s*(s-1)-ls*(ls+1))[:, None]*terms[n-1]
        for order, coupling in zip(orders[1:], couplings[1:]):
            if order <= n:
                term = term+4*a**order*coupling@terms[n-order]
        terms.append(term/(2j*k*n))
    outgoing = np.zeros((N, N), complex)
    slope = np.zeros((N, N), complex)
    for n, term in enumerate(terms):
        value = term*np.exp(1j*(k*r_end+q*np.log(r_end)))*r_end**(-n)
        outgoing += value
        slope += (1j*k+(1j*q-n)/r_end)*value
    system = np.block([[outgoing.imag, outgoing.real],
                       [slope.imag, slope.real]])
    amplitudes = np.linalg.solve(system, np.vstack([U[-1], np.eye(N)]))
    C = amplitudes[:N]+1j*amplitudes[N:]
    inverse = np.linalg.inv(C.conj())
    S = C@inverse
    assert np.max(abs(S.conj().T@S-np.eye(N))) < 1e-6
    assert np.max(abs(S-S.T)) < 1e-6
    raw = np.tensordot(dipole_source(table, m, ground), U,
                       axes=((0, 1), (0, 1)))
    return np.sqrt(2/(np.pi*k))*raw@inverse, S


def cross_section(D, omega, m):
    multiplicity = 1 if m == 0 else 2
    return (4*np.pi**2*fine_structure*omega/3*multiplicity
            * np.sum(abs(D)**2)*BOHR**2)


def phase_error(S, exact):
    b = exact["vector"][:len(S)]
    return np.angle((b@S@b)*np.exp(-2j*exact["phase"][0]))/2


# ---------- Spheroidal results and checks in the full Schrodinger equation ----------
E_main = 20/HARTREE
exact = [spheroidal_continuum(E_main, m) for m in (0, 1)]
residuals = [equation_residual(E0, 0, bound_radial_raw, ls0, vectors0[:, 0])]
for m in (0, 1):
    residuals.append(equation_residual(
        E_main, m, lambda xi, m=m: exact[m]["series"](xi-1)
        * (xi*xi-1)**(m/2), exact[m]["ls"], exact[m]["vector"]))
assert max(residuals) < 1e-5
exact_parts = [cross_section(exact[m]["D"], E_main-E0, m) for m in (0, 1)]
exact_sigma = sum(exact_parts)

# ---------- Scan of the partial-wave cutoff ----------
cutoffs = np.array([3, 7, 11, 15, 23, 31])
grounds, sigmas, phase_errors = {}, [], []
for L in cutoffs:
    grounds[L] = single_centre_ground(L-1)
    total, errors = 0.0, []
    for m in (0, 1):
        D, S = single_centre_continuum(L, m, E_main, grounds[L])
        total += cross_section(D, E_main-grounds[L][0], m)
        errors.append(phase_error(S, exact[m]))
    sigmas.append(total)
    phase_errors.append(errors)
sigmas, phase_errors = np.array(sigmas), np.array(phase_errors)
energy_errors = np.array([grounds[L][0]-E0 for L in cutoffs])
relative_errors = sigmas/exact_sigma-1
assert np.all(energy_errors > 0) and np.all(np.diff(energy_errors) < 0)

# Ratios to the cusp laws must tend to one as the cutoff grows.
energy_ratio = energy_errors*(cutoffs+0.5)**3/(2*np.pi*a**3*density0)
phase_ratio = (-phase_errors[:, 0]*(cutoffs+1.5)**3
               / (2*np.pi**2*a**3*exact[0]["density"]))


def limit(scale, values, powers):
    matrix = np.array([[s**(-p) for p in powers] for s in scale])
    return np.linalg.solve(matrix, values)


energy_limit = limit(cutoffs[-3:]+0.5, energy_ratio[-3:], (0, 1, 2))[0]
phase_limit = limit(cutoffs[-3:]+1.5, phase_ratio[-3:], (0, 1, 2))[0]
assert abs(energy_limit-1) < 0.02
assert abs(phase_limit-1) < 0.02
pi_power = (np.log(abs(phase_errors[1, 1]/phase_errors[3, 1]))
            / np.log((cutoffs[3]+1.5)/(cutoffs[1]+1.5)))
assert 4 < pi_power < 6
sigma_power = (np.log(abs(relative_errors[-2]/relative_errors[-1]))
               / np.log((cutoffs[-1]+1)/(cutoffs[-2]+1)))
assert 2.3 < sigma_power < 3.7
fit = limit(cutoffs[-3:]+1.0, sigmas[-3:], (0, 3, 4))
extrapolated_error = fit[0]/exact_sigma-1
assert abs(extrapolated_error) < 2e-5

# Smooth nuclei have no cusps, so convergence must become much faster.
soft_length_angstrom = 0.20
soft = [single_centre_ground(l, soft_length_angstrom/BOHR)[0]
        for l in (6, 14, 30)]
cusp = [grounds[L][0] for L in (7, 15, 31)]
soft_gain = (soft[0]-soft[1])/(soft[1]-soft[2])
cusp_gain = (cusp[0]-cusp[1])/(cusp[1]-cusp[2])
assert soft_gain > 50 and soft_gain > 5*cusp_gain

# Smoothed box strengths test the continuum normalization independently.
ls_box = np.array([1, 3])
H, W, table, _, _ = single_centre_hamiltonian(ls_box, 0)
root = np.sqrt(W)
energies, states = np.linalg.eigh(H.toarray()/root[:, None]/root[None, :])
source = dipole_source(table, 0, grounds[3]).ravel()/root
centre, width = 0.75, 0.15
box_strength = np.sum((source@states)**2
                      * np.exp(-(energies-centre)**2/(2*width**2)))
x, w = leggauss(24)
continuum_strength = 0.0
for node, weight in zip(x, w):
    E = 0.75+0.65*node
    D, _ = single_centre_continuum(3, 0, E, grounds[3])
    continuum_strength += (0.65*weight*np.sum(abs(D)**2)
                           * np.exp(-(E-centre)**2/(2*width**2)))
box_error = continuum_strength/box_strength-1
assert abs(box_error) < 2e-4

# ---------- Cross sections at several energies ----------
energy_table = []
for electron_eV in (10, 20, 40, 80):
    E = electron_eV/HARTREE
    parts, approximate = [], 0.0
    for m in (0, 1):
        reference = spheroidal_continuum(E, m)
        parts.append(cross_section(reference["D"], E-E0, m))
        D, _ = single_centre_continuum(11, m, E, grounds[11])
        approximate += cross_section(D, E-grounds[11][0], m)
    error = approximate/sum(parts)-1
    assert abs(error) < 0.03
    energy_table.append((electron_eV, *parts, sum(parts), error))

print(f"Proton separation R = {separation_angstrom:.2f} angstrom")
print(f"Spheroidal electronic energy = {E0*HARTREE:.7f} eV")
print(f"Vertical ionization energy = {-E0*HARTREE:.7f} eV")
print(f"Photoelectron energy = {E_main*HARTREE:.2f} eV")
print(f"Photon energy = {(E_main-E0)*HARTREE:.6f} eV")
print(f"Bound density at a proton = {density0/BOHR**3:.6f} angstrom^-3")
density_E = exact[0]["density"]/BOHR**3/HARTREE
print(f"sigma_u density at a proton = {density_E:.7f} angstrom^-3 eV^-1")
print(f"Parallel cross section = {exact_parts[0]:.8f} angstrom^2")
print(f"Perpendicular cross section = {exact_parts[1]:.8f} angstrom^2")
print(f"Total cross section = {exact_sigma:.8f} angstrom^2")
print(f"Total cross section, converted = {exact_sigma*100:.6f} Mb")
print("Cutoff scan: L, initial-energy error (eV), total (angstrom^2), rel. error")
for i, L in enumerate(cutoffs):
    print(f"{L:2d} {energy_errors[i]*HARTREE:.7f} "
          f"{sigmas[i]:.8f} {relative_errors[i]:+.3e}")
print("Phase errors: L, sigma_u (rad), pi_u (rad)")
for L, errors in zip(cutoffs, phase_errors):
    print(f"{L:2d} {errors[0]:+.4e} {errors[1]:+.4e}")
print(f"Energy error / cusp law at L=31 = {energy_ratio[-1]:.5f}")
print(f"Energy ratio extrapolated = {energy_limit:.5f}")
print(f"sigma_u phase error / cusp law at L=31 = {phase_ratio[-1]:.5f}")
print(f"sigma_u phase ratio extrapolated = {phase_limit:.5f}")
print(f"pi_u phase error power, L=7 to 15 = {pi_power:.3f}")
print(f"Cross-section error power, L=23 to 31 = {sigma_power:.3f}")
print(f"Extrapolated total = {fit[0]:.8f} angstrom^2")
print(f"Extrapolated relative error = {extrapolated_error:+.2e}")
needed = (abs(fit[1])/(fit[0]*1e-6))**(1/3)-1
print(f"Leading-term estimate of L for relative error 1e-6 = {needed:.0f}")
print(f"Softening length = {soft_length_angstrom:.2f} angstrom")
print("Energy gain ratio = (E6-E14)/(E14-E30), subscript = highest l")
print(f"Gain ratio, point protons = {cusp_gain:.2f}")
print(f"Gain ratio, softened protons = {soft_gain:.1f}")
print(f"Largest relative equation residual = {max(residuals)*HARTREE:.2e} eV")
print(f"Continuum/box strength difference = {box_error:+.2e}")
print("Energy (eV), parallel, perpendicular, total (angstrom^2), L=11 error")
for row in energy_table:
    print(f"{row[0]:2d} {row[1]:.7f} {row[2]:.7f} {row[3]:.7f} {row[4]:+.3e}")
print("verified")
```

Running it gives:

```
Proton separation R = 1.06 angstrom
Spheroidal electronic energy = -29.9830458 eV
Vertical ionization energy = 29.9830458 eV
Photoelectron energy = 20.00 eV
Photon energy = 49.983046 eV
Bound density at a proton = 1.412920 angstrom^-3
sigma_u density at a proton = 0.0456219 angstrom^-3 eV^-1
Parallel cross section = 0.00016193 angstrom^2
Perpendicular cross section = 0.00162020 angstrom^2
Total cross section = 0.00178213 angstrom^2
Total cross section, converted = 0.178213 Mb
Cutoff scan: L, initial-energy error (eV), total (angstrom^2), rel. error
 3 0.5169490 0.00167474 -6.026e-02
 7 0.0728038 0.00176074 -1.200e-02
11 0.0216250 0.00177555 -3.693e-03
15 0.0090803 0.00177932 -1.577e-03
23 0.0026685 0.00178129 -4.713e-04
31 0.0011198 0.00178178 -1.994e-04
Phase errors: L, sigma_u (rad), pi_u (rad)
 3 -3.1567e-02 -1.4835e-03
 7 -5.3629e-03 -6.2513e-05
11 -1.7488e-03 -8.9880e-06
15 -7.7348e-04 -2.2344e-06
23 -2.4022e-04 -3.0923e-07
31 -1.0375e-04 -7.5325e-08
Energy error / cusp law at L=31 = 0.97322
Energy ratio extrapolated = 0.99999
sigma_u phase error / cusp law at L=31 = 0.97624
sigma_u phase ratio extrapolated = 0.99975
pi_u phase error power, L=7 to 15 = 5.022
Cross-section error power, L=23 to 31 = 2.990
Extrapolated total = 0.00178213 angstrom^2
Extrapolated relative error = +5.66e-07
Leading-term estimate of L for relative error 1e-6 = 187
Softening length = 0.20 angstrom
Energy gain ratio = (E6-E14)/(E14-E30), subscript = highest l
Gain ratio, point protons = 8.01
Gain ratio, softened protons = 3669.1
Largest relative equation residual = 2.04e-06 eV
Continuum/box strength difference = -8.56e-06
Energy (eV), parallel, perpendicular, total (angstrom^2), L=11 error
10 0.0001320 0.0034852 0.0036173 -2.684e-03
20 0.0001619 0.0016202 0.0017821 -3.693e-03
40 0.0001418 0.0005147 0.0006565 -5.234e-03
80 0.0000728 0.0001198 0.0001926 -7.615e-03
verified
```
